# Minimum fine-structure splitting of a quantum-dot exciton under uniaxial stress, part 2

A quantum dot holds one electron and one heavy hole. Its two bright exciton states are separated by the fine-structure splitting \(S\), which a uniaxial stress \(p\) along a fixed in-plane axis (tension positive) can tune. In the time-reversal-symmetric basis \(X\), \(Y\), the linear model is

\[
H(p)=(E_0+\gamma p)\,\mathbb 1+\begin{pmatrix} D/2 & C\\ C & -D/2\end{pmatrix},\qquad D=D_0+ap,\quad C=C_0+bp .
\]

Here \(E_0+\gamma p\) is the mean energy, and the coupling \(C\) is real. With \(g=\sqrt{a^2+4b^2}>0\), part (c) found

\[
S^2=D^2+4C^2=S_{\min}^2+g^2(p-p_*)^2,
\]

\[
S_{\min}=\frac{2|aC_0-bD_0|}{g},\qquad p_*=-\frac{aD_0+4bC_0}{g^2}.
\]

The vector \(\mathbf V=(D,2C)\) has length \(S\) and moves along a straight line with direction \(\mathbf g=(a,2b)\). By part (d), the minimum vanishes if \(aC_0=bD_0\).

The dipoles of \(X\) and \(Y\) are taken as \(\mu\,\mathbf e_x\) and \(\mu\,\mathbf e_y\), perpendicular and equal. They are built from the bright spin states \(|1\rangle\) and \(|2\rangle\), whose dipoles are circular for a pure heavy hole. By part (a), a magnetic field along the growth axis adds \(i\varepsilon/2\) to the matrix element between \(X\) and \(Y\) and nothing to the diagonal; \(\varepsilon\) is the Zeeman splitting of the bright pair.

The example has \(D_0=-24\) µeV, \(C_0=5\) µeV, \(a=0.30\) µeV/MPa, \(b=0.02\) µeV/MPa and \(\gamma=-20\) µeV/MPa, with an actuator range of ±100 MPa. These give \(S(0)=26.00\) µeV, \(g=0.3027\) µeV/MPa, \(p_*=74.24\) MPa and \(S_{\min}=13.08\) µeV. At \(p_*\), \(D=-1.729\) µeV and \(C=6.485\) µeV. With \(C_0=-1.60\) µeV instead, the splitting would vanish at 80.00 MPa.

Part (f) now asks: how does the polarisation turn with stress, and what does it reveal about the minimum?

**Solution.** For \(S>0\), define an angle \(\theta\) by

\[
D=S\cos2\theta,\qquad 2C=S\sin2\theta .
\]

Apart from the mean energy, the Hamiltonian acts on the vector \((\cos\theta,\sin\theta)\) as

\[
\frac S2\begin{pmatrix}\cos2\theta&\sin2\theta\\ \sin2\theta&-\cos2\theta\end{pmatrix}
\begin{pmatrix}\cos\theta\\ \sin\theta\end{pmatrix}
=\frac S2\begin{pmatrix}\cos\theta\\ \sin\theta\end{pmatrix}.
\]

The first row uses \(\cos2\theta\cos\theta+\sin2\theta\sin\theta=\cos\theta\), and the second uses \(\sin2\theta\cos\theta-\cos2\theta\sin\theta=\sin\theta\). This is the upper level. Its dipole is \(\mu(\cos\theta\,\mathbf e_x+\sin\theta\,\mathbf e_y)\), so \(\theta\) is its polarisation angle. The lower level is polarised at right angles to it.

Let \(\theta_\infty\) be the angle approached at large tension, where \(\mathbf V\) points along \(\mathbf g\):

\[
a=g\cos2\theta_\infty,\qquad 2b=g\sin2\theta_\infty .
\]

Consider the combination

\[
2Ca-2bD=2a(C_0+bp)-2b(D_0+ap)=2(aC_0-bD_0).
\]

It does not depend on stress. Written with the angles, it is

\[
2Ca-2bD=Sg(\sin2\theta\cos2\theta_\infty-\cos2\theta\sin2\theta_\infty)=Sg\sin2(\theta-\theta_\infty).
\]

Equating the two forms and dividing by \(g\) gives, at each stress where \(S>0\),

\[
\boxed{S_{\min}=S(p)\,|\sin2(\theta(p)-\theta_\infty)|} .
\]

The minimum can thus be predicted from one splitting and its polarisation, provided that \(\theta_\infty\) is known for this dot and this stress axis.

The component of \(\mathbf V\) along \(\mathbf g\) gives the course of the rotation:

\[
S\cos2(\theta-\theta_\infty)=\frac{aD+4bC}{g}=\frac{aD_0+4bC_0+g^2p}{g}=g(p-p_*).
\]

If \(S_{\min}>0\), then \(\cos2(\theta-\theta_\infty)=g(p-p_*)/S\) rises steadily from \(-1\) to \(+1\) as \(p\) runs from \(-\infty\) to \(+\infty\). The doubled angle turns by 180° and the polarisation by 90°. At \(p_*\) the cosine is zero, so the polarisation is 45° from its limit.

If \(S_{\min}=0\), then \(\mathbf V\) stays on a line through the origin. The two eigenvectors do not change with stress; their energies cross, and the labels "upper" and "lower" are exchanged. Within the linear model and without a magnetic field, a gradual rotation therefore signals an avoided crossing, and fixed polarisations with an exchange of order signal a true one. Outside these limits the rule can fail: curvature in stress can turn the polarisations even at a true crossing, and a field along the growth axis can leave a gap although the polarisation axes stay fixed and exchange order.

In the example, \(\theta=78.69^\circ\) at zero stress and \(\theta_\infty=3.80^\circ\). The angle \(\theta_\infty\) follows from the slopes \(a\) and \(b\). With it known, the splitting and polarisation at zero stress give

\[
S_{\min}=26.00\,|\sin(2\times74.89^\circ)|=26.00\times0.503=13.1\ \text{µeV},
\]

in agreement with part (c). This use of measured angles relies on perpendicular, equal dipoles that do not change with stress. The limit \(\theta_\infty\) also cannot be read off directly within the actuator range of the example: at +100 MPa the angle is still \(33.4^\circ\). If light-hole mixing adds to the dipole of \(|1\rangle\) the opposite circular component with a tenth of the amplitude, the same procedure, with both angles measured, can give as little as 3.4 µeV for an unfavourable phase. In the ideal case, at \(p_*\) the angle is \(48.80^\circ\), which is \(45.00^\circ\) from the limit.

### (g) Find the minimum from three measured splittings, without polarisation data.

**Solution.** In the linear model \(S^2\) is a parabola, \(S^2=Ap^2+Bp+Q_0\), and three points determine it. Let \(Q_0,Q_1,Q_2\) be the squared splittings at stresses \(0,h,2h\):

\[
Q_1=Ah^2+Bh+Q_0,\qquad Q_2=4Ah^2+2Bh+Q_0 .
\]

To isolate \(A\), form \(Q_0-2Q_1+Q_2=2Ah^2\). To isolate \(B\), form \(-3Q_0+4Q_1-Q_2=2Bh\), in which the terms in \(A\) cancel. Hence

\[
A=\frac{Q_0-2Q_1+Q_2}{2h^2},\qquad B=\frac{-3Q_0+4Q_1-Q_2}{2h},
\]

\[
p_*=-\frac{B}{2A},\qquad S_{\min}^2=Q_0-\frac{B^2}{4A}.
\]

The example has splittings of 26.000, 15.000 and 15.232 µeV at 0, 50 and 100 MPa. Their squares are 676.0, 225.0 and 232.0 µeV², so

\[
A=\frac{676.0-450.0+232.0}{2(50)^2}=0.0916\ \text{µeV}^2/\text{MPa}^2,
\]

\[
B=\frac{-2028.0+900.0-232.0}{2(50)}=-13.60\ \text{µeV}^2/\text{MPa}.
\]

These give \(p_*=13.60/0.1832=74.2\) MPa and \(S_{\min}=\sqrt{676.0-504.8}=13.1\) µeV, as before.

Three points can always be fitted by a parabola, so a fit to them does not confirm the linear model. They can contradict it, if \(A\) or the fitted \(S_{\min}^2\) is negative by more than the measurement error. A fourth point gives a further test. The method also loses accuracy when \(S_{\min}\) is small. A small error \(\Delta\) in \(S_{\min}^2\) becomes an error of about \(\Delta/(2S_{\min})\) in \(S_{\min}\), so data of this kind can bound a small gap but can hardly prove that it is zero.

### (h) Can a second stress remove the splitting?

**Solution.** Apply a second stress \(q\) along another axis, with slopes \(a_2\) and \(b_2\). In the linear regime the effects add, and a zero requires

\[
ap+a_2q=-D_0,\qquad bp+b_2q=-C_0 .
\]

There are now two controls for two equations. Multiply the first by \(b_2\), the second by \(a_2\), and subtract to eliminate \(q\). Multiply the second by \(a\), the first by \(b\), and subtract to eliminate \(p\). If \(ab_2-a_2b\neq0\), the result is

\[
\boxed{p=\frac{a_2C_0-b_2D_0}{ab_2-a_2b},\qquad q=\frac{bD_0-aC_0}{ab_2-a_2b}} .
\]

Within the linear, time-reversal-symmetric model, each dot that satisfies this determinant condition has a point of zero splitting. Whether the actuator can reach it is a separate matter. Since \(|aC_0-bD_0|=gS_{\min}/2\), the size of the second stress is

\[
|q|=\frac{g\,S_{\min}}{2\,|ab_2-a_2b|} .
\]

It is proportional to the gap that the first stress leaves behind, and it grows as the two controls become parallel.

If the determinant vanishes because \((a_2,b_2)=\lambda(a,b)\), then \(D\) and \(C\) depend on \(p+\lambda q\) alone. The second stress can extend the range, but it cannot lower \(S_{\min}\). For \(\lambda=0.5\), a scan of both stresses over ±100 MPa in the example gives a best value of 13.084 µeV, the same as with one stress.

Now take a second axis with \(a_2=0.05\) and \(b_2=0.10\) µeV/MPa. The determinant is \(0.30(0.10)-0.05(0.02)=0.0290\) (µeV/MPa)², and

\[
p=\frac{0.05(5)-0.10(-24)}{0.0290}=\frac{2.65}{0.0290}=91.38\ \text{MPa},
\]

\[
q=\frac{0.02(-24)-0.30(5)}{0.0290}=\frac{-1.98}{0.0290}=-68.28\ \text{MPa}.
\]

Both lie within ±100 MPa. The first stress is tensile and the second compressive. The first also differs from the 74.24 MPa that was best on its own, so the two controls have to be adjusted together.

### (i) What floor does a magnetic or nuclear field set?

**Solution.** By part (a), a field along the growth axis changes the coupling to \(C+i\varepsilon/2\), and the opposite off-diagonal element to its complex conjugate. The characteristic equation then contains \(|C+i\varepsilon/2|^2\) in place of \(C^2\):

\[
S^2=D^2+4\left(C^2+\frac{\varepsilon^2}{4}\right)=D^2+4C^2+\varepsilon^2 .
\]

For a fixed \(\varepsilon\), the optimum stress is unchanged and the minimum becomes

\[
\boxed{S_{\min}^{(\varepsilon)}=\sqrt{S_{\min}^2+\varepsilon^2}} .
\]

As long as stress leaves \(\varepsilon\) itself unchanged, it cannot cancel this term, because it supplies real matrix elements. A second stress does not help either.

The nuclear spins of the dot act on the electron like a magnetic field whose direction is not fixed. Within the two-state model, only its component along the growth axis enters \(\varepsilon\). A transverse component acts through the dark states at second order; with the dark mixing assumed in part (j), a transverse field of 30 mT leaves a floor of at most about 0.03 µeV. Take a rough value of 30 mT for the component along the growth axis and a rough electron \(g\)-factor of 0.5 in magnitude. Then \(\varepsilon=0.5\,\mu_B(0.030\ \text T)=0.868\) µeV. For the example dot,

\[
\sqrt{13.084^2+0.868^2}=13.113\ \text{µeV},
\]

a change of 0.2 per cent. For the dot with \(C_0=-1.60\) µeV, which would otherwise reach zero, the floor is the full 0.868 µeV at this fixed value of the component. In an unpolarised dot the component fluctuates in time, so the figure is a typical size and not a hard bound. The same field is negligible in one case and decisive in the other.

### (j) How far do the remaining approximations move the result?

**Solution.** Consider first the curvature in stress. Let \(D\) and \(C\) gain small terms \(\delta D=D_2p^2\) and \(\delta C=C_2p^2\). The slope of \(S\) vanishes at \(p_*\), so a shift of the optimum does not matter at first order. Differentiating \(S^2=D^2+4C^2\) at fixed stress gives

\[
\delta S_{\min}\simeq\frac{D\,\delta D+4C\,\delta C}{S}\bigg|_{p_*}.
\]

With assumed curvatures \(D_2=C_2=10^{-4}\) µeV/MPa², both additions are \(10^{-4}(74.24)^2=0.551\) µeV, and

\[
\delta S_{\min}\simeq\frac{0.551\,[-1.729+4(6.485)]}{13.084}=+1.02\ \text{µeV}.
\]

Minimising the full expression gives \(+0.915\) µeV, or 7 per cent of \(S_{\min}\), with the optimum moved to 68.62 MPa. The full change is smaller because the stress can readjust. At fixed \(p_*\) the change is at least the first-order value, since the length of a vector is a convex function of its components; the readjustment then lowers it. Reversing the signs of both curvatures reverses the sign of the first-order change.

Next come the dark states. Suppose that one of them lies an energy \(\Delta_d\) below the bright pair and couples to \(X\) and \(Y\) with equal real strength \(m\). Second-order perturbation theory, with \(\Delta_d\) much larger than \(m\) and \(S\), adds

\[
\frac{m^2}{\Delta_d}\begin{pmatrix}1&1\\1&1\end{pmatrix}
\]

to the bright block. The diagonal part is a common shift, and \(C_0\) grows by \(m^2/\Delta_d\). For rough values \(m=5\) µeV and \(\Delta_d=200\) µeV this is 0.125 µeV. Since \(aC_0-bD_0\) is positive here, \(S_{\min}\) rises by \(2(0.30)(0.125)/0.3027=0.248\) µeV. Diagonalising a four-level model with these values gives \(+0.240\) µeV. If the couplings to \(X\) and \(Y\) have opposite signs, \(C_0\) is reduced instead and \(S_{\min}\) falls by about 0.26 µeV. If neither the couplings nor \(\Delta_d\) depend on stress, then at this order the mixing merely redefines \(D_0\) and \(C_0\), and values fitted to a measured bright pair already contain it.

The radiative linewidth sets the scale on which a splitting matters. For a lifetime \(\tau=1\) ns it is \(\Gamma=\hbar/\tau=0.658\) µeV. One use of a small splitting is the emission of polarisation-entangled photon pairs when a biexciton decays through the two bright states. The two decay paths acquire a relative phase \(St/\hbar\) while the exciton lives for a time \(t\). Averaged over exponential decay, without time selection or other dephasing, their coherence is reduced by

\[
\left|\int_0^\infty\frac{dt}{\tau}\,e^{-t/\tau}e^{iSt/\hbar}\right|
=\left|\frac{1}{1-iS\tau/\hbar}\right|=\frac1{\sqrt{1+(S/\Gamma)^2}} .
\]

At the example's minimum, \(S/\Gamma=13.08/0.658=19.9\), and the factor is 0.05. Stress along this one axis therefore does not make this dot a useful source under these conditions. For a dot with a true zero, \(S=g|p-p_*|\) without a nuclear field, and a stress error of \(0.658/0.3027=2.17\) MPa costs one linewidth.

The thermal energy at 4 K is 344.7 µeV, far above \(S_{\min}\). It affects the populations of the two levels and the processes that transfer the exciton between them. It does not enter the Hamiltonian used here.

**The model beside a real device.** For InGaAs/GaAs dots, splittings of some tens of µeV, slopes of some tenths of a µeV/MPa and lifetimes near 1 ns are rough typical magnitudes, and the example lies among them. With a rough Young modulus of 120 GPa for GaAs along [110], the stress \(p_*\) corresponds to an axial strain of \(74.24/120000=0.062\) per cent, within the rough 0.1 per cent scale of piezoelectric actuation. The mean exciton energy moves by \(-1.485\) meV, over a hundred times \(S_{\min}\), and this shift cancels from the splitting. A real actuator need not produce a purely uniaxial stress. The formulas still hold if all stress components grow in proportion to one control, with slopes measured for that control; a constant stress from cooling changes \(D_0\) and \(C_0\). Of the corrections to the minimum estimated above, the assumed curvature gives the largest, about 0.9 µeV for the signs chosen and up to 1.2 µeV for other signs. Together with the dark-state mixing assumed above, the shift can reach about 1.4 µeV. If the real corrections are no larger than these, the result of 13 µeV is meaningful to roughly 1.5 µeV for these parameters; a larger curvature would have to be measured and included. The result is not a prediction for a particular dot. The numerical output below lists the values used.

## Computed results

```
INPUTS
D0 = -24.0 ueV, C0 = 5.0 ueV
a = 0.30 ueV/MPa, b = 0.02 ueV/MPa
common shift slope = -20 ueV/MPa
MINIMUM
slope length sqrt(a^2+4b^2) = 0.3027 ueV/MPa
splitting at zero stress = 26.00 ueV
p_star formula = 74.24 MPa, search = 74.24 MPa
S_min formula = 13.084 ueV, search = 13.084 ueV
S_min = 0.01308 meV
D at p_star = -1.729 ueV
C at p_star = 6.485 ueV
best splitting within +-50 MPa = 15.00 ueV
POLARISATION OF UPPER LEVEL
theta at p=0: 78.69 deg
theta at p_star: 48.80 deg
theta at large tension: 3.80 deg
total turn over the scanned path: 89.99 deg
THREE SPLITTINGS
S at 0, 50, 100 MPa = 26.000, 15.000, 15.232 ueV
recovered p_star = 74.24 MPa, S_min = 13.084 ueV
DOT WITH A TRUE ZERO
required C0 = -1.60 ueV, crossing at 80.00 MPa
SECOND STRESS AXIS
a2 = 0.05 ueV/MPa, b2 = 0.10 ueV/MPa
determinant = 0.0290 (ueV/MPa)^2
p = 91.38 MPa, q = -68.28 MPa
splitting there is below 1e-9 ueV: True
best with a parallel second axis = 13.084 ueV
NEGLECTED EFFECTS (rough inputs)
nuclear field 30 mT, g = 0.5
nuclear splitting eps = 0.868 ueV
S_min with nuclear field = 13.113 ueV
floor of the true-zero dot = 0.868 ueV
curvatures D2 = 1e-04, C2 = 1e-04 ueV/MPa^2
S_min change by curvature = +0.915 ueV
first-order estimate = +1.020 ueV
p_star with curvature = 68.62 MPa
dark gap 200 ueV, mixing 5 ueV
S_min change by dark states = +0.240 ueV
perturbative estimate = +0.248 ueV
linewidth for 1 ns lifetime = 0.658 ueV
stress error costing one linewidth = 2.17 MPa
thermal energy at 4 K = 344.7 ueV
Young modulus used = 120 GPa
axial strain at p_star = 0.0619 %
common shift at p_star = -1.485 meV
```
